# Shell thickness on a nanowire array from a film-equivalent dose: a program that tests the result

```python
"""
Result under test: a film-equivalent dose H, collected entirely and uniformly
by the sidewalls of cylindrical wires, makes a shell of thickness
    t = sqrt(R^2 + H p^2 / (pi L)) - R.
R: core radius, L: wire length, p: square pitch, H: planar film thickness
containing the same volume per substrate area. All lengths are in nm.
Material values and the beam angle are rough typical values.
"""
import numpy as np
from scipy.integrate import cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import binom

R, L, p, H = 50.0, 2000.0, 500.0, 100.0
a_shell, a_core, poisson, beam_deg = 0.65, 0.61, 0.4, 35.0
dose_volume = H * p**2


def shell(dose):
    return np.sqrt(R**2 + dose * p**2 / (np.pi * L)) - R


def hex_shell(apothem):
    return np.sqrt(apothem**2 + dose_volume / (2*np.sqrt(3)*L)) - apothem


t = shell(H)
t_flat = dose_volume / (2 * np.pi * R * L)
slope_start = p**2 / (2 * np.pi * L * R)
slope_end = p**2 / (2 * np.pi * L * (R + t))

# Fill small squares of the unit cell outward from the core.
n = 2000
axis = (np.arange(n) + 0.5) * p / n - p / 2
X, Y = np.meshgrid(axis, axis)
square = (p / n)**2
radius = np.hypot(X, Y)


def fill(distance, dose):
    outside = distance[distance > 0]
    count = int(round(dose * p**2 / L / square))
    return np.partition(outside, count - 1)[count - 1]


t_fill = fill(radius - R, H)
assert abs(t_fill - t) < 0.05
assert round(t) == 30 and t < t_flat
slope_fill = (fill(radius - R, H + 10) - fill(radius - R, H - 10)) / 20
assert abs(slope_fill - slope_end) < 0.002

# Hexagonal wires: distance from the facets, with flat facets kept.
hex_norm = np.zeros_like(X)
for angle in (0, np.pi / 3, 2 * np.pi / 3):
    hex_norm = np.maximum(hex_norm, abs(X*np.cos(angle) + Y*np.sin(angle)))
apothems = {"equal core area": R * np.sqrt(np.pi / (2 * np.sqrt(3))),
            "apothem 50 nm": R,
            "corner radius 50 nm": R * np.sqrt(3) / 2}
for apothem in apothems.values():
    assert abs(fill(hex_norm - apothem, H) - hex_shell(apothem)) < 0.05

# Dose at which neighbouring shells touch.
H_contact = np.pi * L * ((p / 2)**2 - R**2) / p**2
ring_area = np.count_nonzero((radius > R) & (radius < p / 2)) * square
assert abs(ring_area * L / p**2 / H_contact - 1) < 1e-3

# Growth also on the tops, or on both tops and floor.
t_top = brentq(lambda x: np.pi*L*((R+x)**2 - R**2)
               + np.pi*(R+x)**2*x - dose_volume, 0, 100)
B = 2 * np.pi * R * L + p**2
t_all = (-B + np.sqrt(B**2 + 4*np.pi*L*dose_volume)) / (2*np.pi*L)
old_height = np.where(radius < R, L, 0.0)
for x, floor in ((t_top, 0.0), (t_all, t_all)):
    new_height = np.where(radius < R + x, L + x, floor)
    added = np.sum(new_height - old_height) * square
    assert abs(added / dose_volume - 1) < 3e-3

# Power series of the exact result in the flat-wall estimate.
ratio = 2 * t_flat / R


def partial_sum(order):
    return R * sum(binom(0.5, k) * ratio**k for k in range(1, order + 1))


assert ratio > 1
assert abs(partial_sum(20) - t) > abs(partial_sum(10) - t) > \
    abs(partial_sum(2) - t)


# Direct beam: straight rays through the periodic array, rotating azimuth.
def ray_distances(path, mesh, azimuths):
    """Squared start radius and squared closest approach to any wire axis."""
    s = (np.arange(mesh) + 0.5) * p / mesh - p / 2
    x, y = [q.ravel() for q in np.meshgrid(s, s)]
    c = np.arange(-4, 5) * p
    cx, cy = [q.ravel() for q in np.meshgrid(c, c)]
    dx, dy = cx - x[:, None], cy - y[:, None]
    closest = []
    for phi in (np.arange(azimuths) + 0.5) * np.pi / 4 / azimuths:
        ux, uy = np.cos(phi), np.sin(phi)
        along = np.clip(dx * ux + dy * uy, 0, path)
        d2 = (dx - along * ux)**2 + (dy - along * uy)**2
        closest.append(d2.min(axis=1))
    return x**2 + y**2, np.array(closest)


def side_fraction(rays, r):
    start, closest = rays
    return np.mean((closest < r**2) & (start >= r**2))


def grow(capture):
    """Integrate the growth law for a given captured fraction of the dose."""
    r = np.linspace(R, 85.0, 71)
    f = np.array([capture(q) for q in r])
    dose = cumulative_trapezoid(2*np.pi*r*L / (p**2 * f), r, initial=0)
    assert dose[-1] > H
    return np.interp(H, dose, r) - R


assert abs(grow(lambda r: 1.0) - t) < 0.01
short = 300.0
assert abs(side_fraction(ray_distances(short, 80, 24), R)
           - 2 * R * short / p**2) < 0.003
path = L * np.tan(np.radians(beam_deg))
rays = ray_distances(path, 80, 24)
rays_coarse = ray_distances(path, 50, 16)
f_start = side_fraction(rays, R)
f_no_overlap = 2 * R * path / p**2
t_beam = grow(lambda r: side_fraction(rays, r))
t_beam_coarse = grow(lambda r: side_fraction(rays_coarse, r))
upper = side_fraction(ray_distances(path / 2, 80, 24), R) / f_start
top_fraction = np.pi * R**2 / p**2
assert abs(t_beam - t_beam_coarse) < 0.5
assert f_start < f_no_overlap and t_beam < t and upper > 0.5

# CdTe: formula units, {110} layers, and axial misfit on a ZnTe core.
units = dose_volume * 4 / a_shell**3
fcc = [(i/2, j/2, k/2) for i in range(4) for j in range(4)
       for k in range(4) if (i + j + k) % 2 == 0]
sites = np.array(fcc + [tuple(np.array(q) + 0.25) for q in fcc])
planes = np.unique(np.round(sites @ np.array([1, 1, 0]) / np.sqrt(2), 9))
spacing = a_shell * np.min(np.diff(planes))
assert abs(spacing - a_shell / np.sqrt(8)) < 1e-6
misfit = a_core / a_shell - 1
volume_factor = (1 + misfit) * (1 - poisson * misfit)**2
t_strain = shell(H * volume_factor)


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Core radius R", R, "nm", 0)
show("Wire length L", L, "nm", 0)
show("Square pitch p", p, "nm", 0)
show("Film-equivalent dose H", H, "nm", 0)
print(f"Dose volume per wire: {dose_volume:.3e} nm^3")
show("Shell cross-section H p^2/L", dose_volume / L, "nm^2", 0)
show("H p^2/(pi L)", dose_volume / (np.pi * L), "nm^2", 1)
show("Bare sidewall area / cell area", 2*np.pi*R*L / p**2, "", 3)
show("Outer radius R+t", R + t, "nm")
show("Shell thickness t", t, "nm")
show("t from filling small squares", t_fill, "nm")
show("Flat-wall estimate t0", t_flat, "nm")
show("Series parameter 2 t0/R", ratio, "", 3)
for order in (1, 2, 3, 10, 20):
    show(f"Series through order {order}", partial_sum(order), "nm", 1)
show("Initial dt/dH", slope_start, "nm per nm", 3)
show("Final dt/dH", slope_end, "nm per nm", 3)
show("Final dt/dH from filling", slope_fill, "nm per nm", 3)
show("Gap left between shells", p - 2 * (R + t), "nm", 1)
show("Dose at which shells touch", H_contact, "nm", 0)
show("t if tops are coated too", t_top, "nm")
show("t if tops and floor are coated too", t_all, "nm")
for name, apothem in apothems.items():
    show(f"t, hexagonal wire, {name}", hex_shell(apothem), "nm")
show("t if 10 percent of dose is lost", shell(0.9 * H), "nm")
show("Beam angle from normal (rough)", beam_deg, "degrees", 0)
show("Horizontal ray path over wire length", path, "nm", 0)
show("Initial direct sidewall fraction", f_start, "", 3)
show("Same fraction without shadow overlap", f_no_overlap, "", 3)
show("Initial top-facet fraction", top_fraction, "", 3)
show("Initial floor fraction", 1 - f_start - top_fraction, "", 3)
show("Upper-half share of direct side hits", upper, "", 3)
show("t from direct beam only", t_beam, "nm")
show("Ray mesh shift of that t", t_beam - t_beam_coarse, "nm", 3)
show("CdTe lattice constant (rough)", a_shell, "nm")
show("ZnTe lattice constant (rough)", a_core, "nm")
show("Poisson ratio (rough)", poisson, "", 1)
print(f"CdTe formula units per wire: {units:.2e}")
show("CdTe {110} layer spacing", spacing, "nm", 3)
show("CdTe {110} layers in shell", t / spacing, "", 0)
show("Axial misfit strain", 100 * misfit, "percent", 1)
show("Shell volume change by strain", 100*(volume_factor-1), "percent", 1)
show("t with coherent axial strain", t_strain, "nm")
print("all assertions hold")
```

It prints:

```
Core radius R: 50 nm
Wire length L: 2000 nm
Square pitch p: 500 nm
Film-equivalent dose H: 100 nm
Dose volume per wire: 2.500e+07 nm^3
Shell cross-section H p^2/L: 12500 nm^2
H p^2/(pi L): 3978.9 nm^2
Bare sidewall area / cell area: 2.513
Outer radius R+t: 80.49 nm
Shell thickness t: 30.49 nm
t from filling small squares: 30.49 nm
Flat-wall estimate t0: 39.79 nm
Series parameter 2 t0/R: 1.592
Series through order 1: 39.8 nm
Series through order 2: 24.0 nm
Series through order 3: 36.6 nm
Series through order 10: 2.6 nm
Series through order 20: -1011.0 nm
Initial dt/dH: 0.398 nm per nm
Final dt/dH: 0.247 nm per nm
Final dt/dH from filling: 0.247 nm per nm
Gap left between shells: 339.0 nm
Dose at which shells touch: 1508 nm
t if tops are coated too: 29.90 nm
t if tops and floor are coated too: 24.25 nm
t, hexagonal wire, equal core area: 29.04 nm
t, hexagonal wire, apothem 50 nm: 28.16 nm
t, hexagonal wire, corner radius 50 nm: 30.75 nm
t if 10 percent of dose is lost: 27.98 nm
Beam angle from normal (rough): 35 degrees
Horizontal ray path over wire length: 1400 nm
Initial direct sidewall fraction: 0.465
Same fraction without shadow overlap: 0.560
Initial top-facet fraction: 0.031
Initial floor fraction: 0.503
Upper-half share of direct side hits: 0.564
t from direct beam only: 17.76 nm
Ray mesh shift of that t: 0.004 nm
CdTe lattice constant (rough): 0.65 nm
ZnTe lattice constant (rough): 0.61 nm
Poisson ratio (rough): 0.4
CdTe formula units per wire: 3.64e+08
CdTe {110} layer spacing: 0.230 nm
CdTe {110} layers in shell: 133
Axial misfit strain: -6.2 percent
Shell volume change by strain: -1.5 percent
t with coherent axial strain: 30.13 nm
all assertions hold
```
